# Tunnelling Corrections to the Integer Charge of a Coulomb-Blockaded Island

A small metal island is joined to a lead by a tunnel junction of resistance $R$ and is polarised by a gate. At zero temperature the mean number $\langle n\rangle$ of excess electrons on it can depend on few quantities: the charging energy $E_C$, the gate charge $n_g$ in units of $e$, and $R$. If the width of the electron bands drops out, which is proved below to lowest order in tunnelling and checked numerically at the next, then $E_C$ is the only energy left, and a pure number cannot depend on it. Hence, for a junction with many weak channels and equal, symmetric bands on both sides, $\langle n\rangle$ is a function of $n_g$ and of $h/(e^2R)$ alone. With few channels, their number also matters beyond the lowest order.

To lowest order in tunnelling the form can be fixed further. Let adding one electron cost the electrostatic energy $U_+$ and removing one cost $U_-$. The two processes lead to different states, so their contributions add, with opposite signs. For bands symmetric about the Fermi level both are given by the same function:

$$\langle n\rangle=F(U_+)-F(U_-).$$

With no other energy present, multiplying both costs by a factor $\lambda$ must change nothing. Differentiating with respect to $\lambda$ at $\lambda=1$ gives $U_+F'(U_+)=U_-F'(U_-)$. Since the two costs can be varied independently, $UF'(U)$ is a constant, called $-g$. Therefore $F=-g\ln U+\text{const}$ and

$$\langle n\rangle=g\ln\frac{U_-}{U_+}.$$

The constant $g$ must be proportional to $h/(e^2R)$, because the lowest order in tunnelling is linear in the conductance. This is a smooth function of gate voltage, not a staircase with flat steps.

## The belief and its appeal

The belief is that in Coulomb blockade, at zero temperature, the island holds an exact integer number of electrons, and that the number jumps at half-integer $n_g$. The argument for it is short. Let $C_J$ and $C_g$ be the junction and gate capacitances, $C=C_J+C_g$, and $V_g$ the gate voltage, with the lead grounded. The island charge is $-en=C_J\phi+C_g(\phi-V_g)$, so its potential is

$$\phi=\frac{C_gV_g-en}{C}.$$

Adding electrons costs $dE/dn=-e\phi=e^2(n-n_g)/C$, where $n_g=C_gV_g/e$. Integration gives

$$E(n)=E_C(n-n_g)^2,\qquad E_C=\frac{e^2}{2C}.$$

For $|n_g|<1/2$ the lowest integer state is $n=0$. Any other state costs energy, and at zero temperature there is no heat to pay for it.

For an isolated island, $R=\infty$, this is correct. With a junction present it has a gap. Energy conservation forbids a lasting transition to $n=\pm1$; it does not forbid the ground state from containing components with $n=\pm1$. The operator $n$ has integer eigenvalues whatever the junction, so an ideal projective measurement of $n$ returns an integer. But tunnelling changes $n$, and $n$ does not commute with the Hamiltonian. The ground state is then a superposition, and its mean charge need not be an integer.

## Second-order calculation

Measure electron energies from the Fermi level. Let $c_k$ refer to lead states, $d_p$ to island states, and take

$$H=\sum_k\epsilon_kc_k^\dagger c_k+\sum_p\epsilon_pd_p^\dagger d_p+E_C(n-n_g)^2+\sum_{kp}\left(t_{kp}d_p^\dagger c_k+\text{h.c.}\right).$$

Both metals are normal, their spectra are continuous, the tunnelling density is constant across bands that have the same limits in both metals and are symmetric about the Fermi level, and the gate source has no impedance. The costs from $n=0$ are

$$U_\pm=E_C\left[(\pm1-n_g)^2-n_g^2\right]=E_C(1\mp2n_g).$$

Moving an electron from a filled lead state at $-\epsilon$ to an empty island state at $\epsilon'$ costs $\epsilon+\epsilon'+U_+$, with $\epsilon,\epsilon'>0$. First-order perturbation theory gives this component the amplitude $-t/(\epsilon+\epsilon'+U_+)$, up to a fermion sign. The reverse transfer has $U_-$ instead. The probabilities of $n=\pm1$ are therefore

$$P_\pm=\sum\frac{|t|^2}{(\epsilon+\epsilon'+U_\pm)^2}.$$

Normalising the state changes them at order $|t|^4$. At order $|t|^2$, $\langle n\rangle=P_+-P_-$ and $\langle n^2\rangle=P_++P_-$.

These sums were compared with exact diagonalization of a small case: four levels on each side, at $\pm0.3E_C$ and $\pm0.9E_C$, with four spinless electrons, $n_g=0.4$ and $t=0.003E_C$. The relative differences were $5.5\times10^{-5}$ for the mean and $1.4\times10^{-5}$ for the mean square. At $n_g=0$ and $t=0.1E_C$ the mean was below $10^{-10}$ in magnitude, while the mean square was 0.0183. Particle-hole symmetry makes the mean an integer there, yet the charge still fluctuates.

For continuous spectra, let $\rho$ and $\rho'$ be the densities of states of lead and island for one spin and channel, and define

$$g=\sum_{\text{spins, channels}}|t|^2\rho\rho'.$$

Put $\omega=\epsilon+\epsilon'$. At fixed $\omega$, $\epsilon$ runs from 0 to $\omega$, so the density of pairs is proportional to $\omega$. With an upper limit $D$ on the pair energy,

$$P_\pm=g\int_0^D\frac{\omega\,d\omega}{(\omega+U_\pm)^2}.$$

Writing $\omega=(\omega+U)-U$ in the numerator,

$$\int_0^D\left[\frac1{\omega+U}-\frac U{(\omega+U)^2}\right]d\omega=\ln\frac{D+U}{U}-\frac D{D+U}.$$

Each probability grows as $\ln D$. In the difference the growing parts cancel:

$$\frac{\langle n\rangle}g=\ln\frac{U_-}{U_+}+\ln\frac{D+U_+}{D+U_-}-\frac D{D+U_+}+\frac D{D+U_-}.$$

For large $D$ the second term is $(U_+-U_-)/D$, and the last two together give the same amount. Since $U_--U_+=4E_Cn_g$, the remainder is $-8E_Cn_g/D$, which vanishes in a wide band. This justifies the scaling argument and leaves

$$\boxed{\langle n\rangle=g\ln\frac{1+2n_g}{1-2n_g}+O(g^2)},\qquad |n_g|<\tfrac12.$$

An explicit sum over one million levels of spacing $0.01E_C$ on each side of the transfer agrees with the logarithm to within $2.0\times10^{-4}$, relative, at $n_g=0.1$, 0.25 and 0.4.

## The coupling in terms of resistance

The same $g$ sets the conductance $G=1/R$ of the junction when charging plays no part. Under a bias $V$, a filled state on one side tunnels at the golden-rule rate $(2\pi/\hbar)|t|^2\rho'$ per spin and channel. There are $\rho eV$ such states facing empty ones. The current is

$$I=e\,\frac{2\pi}\hbar\sum|t|^2\rho\rho'\,eV=\frac{2\pi e^2}\hbar\,gV.$$

With $\hbar=h/2\pi$ this means $G=4\pi^2e^2g/h$, or

$$g=\frac h{4\pi^2e^2R}.$$

To test the factor, two bands of 400 levels were joined with $g=10^{-4}$, biased by 100 level spacings and evolved in time without charging energy. The transfer rate gave back $g$ with a relative error of $2.0\times10^{-3}$.

The factor $4\pi^2\approx39.5$ explains why the belief serves well in practice. A junction with $R=h/e^2=25.8$ kΩ has a $g$ of only about 0.025.

## How flat is a plateau?

Differentiating the logarithm,

$$\frac{d\langle n\rangle}{dn_g}=g\left(\frac2{1+2n_g}+\frac2{1-2n_g}\right)=\frac{4g}{1-4n_g^2}.$$

At the centre of a plateau the slope is $4g$. An island whose mean charge simply followed the gate, $\langle n\rangle=n_g$, would have slope 1. A flat plateau therefore needs $4g\ll1$, that is $R\gg h/(\pi^2e^2)=2.6$ kΩ. In this sense quantisation of the mean needs small $g$.

The value 2.6 kΩ is a scale, not a transition. The formula was derived for small $g$ and cannot say what happens to the steps when $g$ is large.

## The next order

The size of the omitted terms can be found for a junction with many weak channels. Suppose $N$ equal channels each contribute $g/N$. Two independent tunnelling events may use any two channels, and contribute at order $N^2(g/N)^2=g^2$. Events tied to one channel contribute $N(g/N)^2=g^2/N$ and can be dropped. The electron-hole pairs left behind by tunnelling then act as independent bosons: $a_\omega$ for pairs with the electron on the island, $b_\omega$ for those with the electron in the lead. The charge is $n=N_a-N_b$, the difference of their numbers, and each mode couples through $v_\omega(a_\omega+a_\omega^\dagger+b_\omega+b_\omega^\dagger)$ with $v_\omega^2=g\omega\,d\omega$.

Drop the constant $E_Cn_g^2$ from the energy. Then $n_g$ enters $H$ through $-2E_Cn_gn$ alone, and the Hellmann-Feynman theorem gives

$$\langle n\rangle=-\frac1{2E_C}\frac{\partial E}{\partial n_g}.$$

Let $A=1/(\omega+U_+)$ and $B=1/(\omega+U_-)$, with primes for the same functions of $\omega'$. The second-order energy is $E_2=-g\int\omega(A+B)\,d\omega$. Because $\partial A/\partial n_g=2E_CA^2$ and $\partial B/\partial n_g=-2E_CB^2$, it returns $g\int\omega(A^2-B^2)\,d\omega$, the mean found above.

Fourth-order perturbation theory, with $W_m$ the energy of state $m$ above the unperturbed ground state and $V$ the tunnelling term, reads

$$E_4=-\sum_f\frac1{W_f}\left|\sum_m\frac{V_{fm}V_{m0}}{W_m}\right|^2-E_2\sum_m\frac{|V_{m0}|^2}{W_m^2}.$$

Here $m$ has one pair and $f$ has two. Two $a$ pairs give $n=2$, at charging cost $U_2=E_C(4-4n_g)$; two $b$ pairs give $n=-2$, at $U_{-2}=E_C(4+4n_g)$; one of each returns to $n=0$ at no charging cost. Each $f$ is reached in two orders, which produces the squared sums below; the factors $\tfrac12$ prevent double counting of like pairs:

$$E_4=g^2\!\iint\!\omega\omega'\,d\omega\,d\omega'\,K,$$

$$K=(A+B)(A'^2+B'^2)-\frac{(A+A')^2}{2(\omega+\omega'+U_2)}-\frac{(B+B')^2}{2(\omega+\omega'+U_{-2})}-\frac{(A+B')^2}{\omega+\omega'}.$$

As a test of this expression, a boson model with two modes of each kind, at $0.7E_C$ and $1.9E_C$, was diagonalized at $n_g=0.3$. Its $g^2$ coefficient of the mean was $-0.4700$, and the formula gave the same four digits.

For the continuum the derivative was evaluated numerically. Near the plateau centre,

$$\langle n\rangle\approx n_g\left(4g-5.07g^2\right),$$

and at $n_g=0.4$ the added term is $-4.94g^2$. Raising the cutoff from $10^4E_C$ to $10^5E_C$ moves the latter coefficient by 0.0016, so the mean shows no sign of a bandwidth divergence at this order either. At $4g=1$ this correction to the central slope is $-5.07/16\approx-0.32$, so the lowest order alone is no longer a good guide there. Carrying the boson perturbation theory one order further adds $+1.46g^3$ to the slope, only 0.02 at this coupling.

## An aluminium island in numbers

Take an aluminium island with an oxide junction, held in the normal state by a magnetic field. Rough typical values are $R=50$ kΩ, $C=0.40$ fF and $T=30$ mK. With a gate capacitance of 0.02 fF, a gate voltage of 3.2 mV sets $n_g=0.4$. Then

$$E_C=\frac{e^2}{2C}=0.200\ \text{meV},\qquad g=\frac{25.813}{4\pi^2\times50}=0.01308.$$

The costs are $U_+=0.2E_C=0.040$ meV and $U_-=1.8E_C=0.360$ meV. The mean is

$$\langle n\rangle=0.01308\,\ln\frac{1.8}{0.2}=0.01308\times2.197=0.0287.$$

The $g^2$ term lowers it by 0.0008, to 0.0279 electrons. The belief predicts zero.

With $n_g$ held at 0.4, changing the resistance gives:

| $R$ (kΩ) | order $g$ | with $g^2$ |
|---:|---:|---:|
| 10 | 0.144 | 0.123 |
| 50 | 0.0287 | 0.0279 |
| 500 | 0.00287 | 0.00286 |

The next term of the same boson perturbation theory, evaluated numerically, is $+6.65g^3$ at this gate charge. It would raise the 10 kΩ entry by 0.002; it leaves the other two unchanged to the digits shown.

To bring the mean down to 0.001 at this gate charge and zero temperature, the order-$g$ formula requires

$$R=\frac h{4\pi^2e^2}\,\frac{\ln9}{0.001}=1.44\ \text{MΩ}.$$

The probability of finding $n\ne0$ is a different quantity. To order $g$, and for $D\gg U_\pm$, it is

$$P_++P_-\approx g\left[\ln\frac D{U_+}+\ln\frac D{U_-}-2\right].$$

For $D=1$ eV, a rough scale for the height of the oxide barrier, it is 0.21; for $D=0.1$ eV it is 0.15. Both far exceed the mean, because additions and removals largely cancel in the mean but not in the fluctuation. Probabilities of this size are not very small, so they are estimates only: the next order in $g$, evaluated numerically for the many-channel boson model described above, lowers them to about 0.18 and 0.13. They refer to an ideal projective measurement of $n$, whereas the average island potential, $(e/C)(n_g-\langle n\rangle)$, depends on the mean.

## Heat

Thermal activation is not the only effect of temperature. With $f$ the Fermi function, the weight of pairs with energy $\omega$ is

$$\int f(\epsilon)[1-f(\epsilon+\omega)]\,d\epsilon=\frac1{1-e^{-\omega/k_BT}}\int[f(\epsilon)-f(\epsilon+\omega)]\,d\epsilon=\frac\omega{1-e^{-\omega/k_BT}}.$$

The first equality is an identity of Fermi functions, and the last integral equals $\omega$. At zero temperature the weight is $\omega$ for $\omega>0$ and zero otherwise. Subtracting this leaves the excess $|\omega|/(e^{|\omega|/k_BT}-1)$ for both signs of $\omega$. It is confined to $|\omega|$ of order $k_BT$ and has the area $2(k_BT)^2\pi^2/6$. When $k_BT\ll U_\pm$, the factors $1/(\omega+U_\pm)^2$ may be taken at $\omega=0$, so that

$$\delta\langle n\rangle=g\,\frac{\pi^2}3(k_BT)^2\left(\frac1{U_+^2}-\frac1{U_-^2}\right).$$

Quadrature with Fermi functions at $k_BT=0.02U_+$ differs from this by 0.5%. The next term is smaller by a factor of order $(k_BT/U_+)^2$, so the error is larger in the example, where $k_BT=0.0026$ meV is $0.065U_+$. There the formula gives $+0.00018$ electrons, about 6% too little. The activation factor $e^{-U_+/k_BT}$ is $1.9\times10^{-7}$. Cooling removes both effects, but it leaves the 0.028 electrons that come from tunnelling.

## Where small $g$ is not enough

As $n_g\to1/2$, $U_+\to0$ and the logarithm diverges, however small $g$ may be. The true mean cannot do so. Relabelling $n\to1-n$ together with $n_g\to1-n_g$, and exchanging particles and holes, gives $\langle n\rangle(1-n_g)=1-\langle n\rangle(n_g)$, hence $\langle n\rangle=1/2$ at $n_g=1/2$. Moreover, with $E_Cn_g^2$ dropped, $H$ is linear in $n_g$. Its lowest energy is then a concave function of $n_g$, so the mean never decreases as $n_g$ rises. Below $n_g=1/2$ it cannot exceed 1/2.

The formula reaches 1/2 when $(1+2n_g)/(1-2n_g)=e^{1/(2g)}$, which gives

$$\frac12-n_g=\frac1{1+e^{1/(2g)}}.$$

Closer to the step it is certainly wrong, and it loses accuracy earlier. For the example this distance is $2.5\times10^{-17}$, of no practical account. Temperature intervenes far sooner: $U_+$ falls to $10k_BT$ at $1/2-n_g=0.065$. There the power law above already gives only about three quarters of the thermal shift, and nearer the step it should not be used.

## The model beside a real device

The chosen resistance, capacitance and temperature are of the usual order for oxide junctions about 100 nm across, cooled in a dilution refrigerator. For a junction of $10^4$ nm² and an island of $3\times10^6$ nm³, a free-electron estimate gives about $5\times10^5$ channels and a level spacing of 14 neV, far below $k_BT$. That channel count is geometric. The barrier passes mainly electrons near normal incidence, and the number that plays the part of $N$ in $g^2/N$ is $(\sum T)^2/\sum T^2$ over the channel transmissions $T$. For a uniform barrier 1 to 2 eV high that gives 50 kΩ it is about $2$ to $4\times10^4$, and an uneven oxide lowers it further. Many channels and a continuous spectrum remain sound assumptions as long as this number is large. Limiting the pair energy to 1 eV changes the mean by only $-8\times10^{-6}$. Limiting the bands themselves to 1 eV on either side of the Fermi level changes it by $-6\times10^{-6}$, provided the limits are the same for electrons and holes in both metals. Limits that favour one direction of transfer add an offset of order $g$ that hardly depends on $n_g$ and does not vanish in wide bands. If $D_1$ is the depth of the filled band an electron leaves and $D_2$ the height of the empty band it enters, the wide-band probability is $g\ln\{D_1D_2/[(D_1+D_2)U]\}$, so the offset is $g$ times the logarithm of the ratio of $D_1D_2/(D_1+D_2)$ for adding and for removing. It is absent when each band is symmetric, whatever the two widths, and also when both metals have the same band, symmetric or not. If the upper limit of the island band were three times the other limits, the offset would be $g\ln1.5$, or 0.005 electrons here. The assumption of a normal metal is also delicate: without the field, aluminium is superconducting below roughly 1.2 K, with a gap near 0.18 meV, more than four times $U_+$. Pair energies would no longer start at zero, and the logarithm would not apply; the mean for that case is not computed here. Stray charges near a real island also shift $n_g$. The slope at $n_g=0.4$ is $0.0523/0.36=0.145$ to order $g$ and about 0.14 with the $g^2$ term, so an unnoticed shift of 0.01 moves the mean by about 0.0014 electrons, more than the $g^2$ term does. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
TESTS
fermion diagonalization, rel. error of mean: 5.5e-05
same, rel. error of mean square: 1.4e-05
ng=0, t=0.1 EC: |mean| < 1e-10, mean square = 0.0183
dense level sum vs logarithm, rel. error: 2.0e-04
g from real-time conductance, rel. error: 2.0e-03
boson model g^2 coefficient: -0.4700
formula for the same coefficient: -0.4700
thermal power law, rel. error at kT=0.02 U+: 4.9e-03
EXAMPLE INPUTS (rough typical)
R = 50 kOhm, C = 0.40 fF, T = 30 mK
gate capacitance = 0.02 fF, ng = 0.4
island volume = 3.0e+06 nm^3, junction = 10000 nm^2
electron density = 180 nm^-3
barrier energy scale = 1.0 eV, Tc = 1.2 K
RESULTS
h/e^2 = 25.813 kOhm
g = 0.01308, plateau slope 4g = 0.0523
slope at ng: 0.1453
EC = 0.2003 meV = 2.324 K
U+ = 0.0401 meV, U- = 0.3605 meV
gate voltage = 3.20 mV
gate period = 8.01 mV
mean charge, order g: 0.02873 electrons
R where 4g = 1: 2.615 kOhm
R for mean 0.001 at this ng: 1.437 MOhm
R=10 kOhm: g=0.06538, order g 0.14366, with g^2 0.12255
R=50 kOhm: g=0.01308, order g 0.02873, with g^2 0.02789
R=500 kOhm: g=0.00131, order g 0.00287, with g^2 0.00286
NEGLECTED EFFECTS
g^2 coefficient at ng: -4.9387
its shift, cutoff 1e4 to 1e5 EC: 1.6e-03
its shift, mesh 350 to 500 nodes: 1.2e-10
g^2 coefficient of slope at ng=0: -5.0660
g^2 change of mean: -0.000845 electrons
thermal change, leading: +0.000177
kT = 0.00259 meV, exp(-U+/kT) = 1.9e-07
finite-bandwidth change of mean: -8.4e-06
order-g probability of n!=0, 0.1 eV band: 0.1498
order-g probability of n!=0, 1 eV band: 0.2099
island level spacing: 14.35 neV
junction channels with spin: 4.86e+05
mean transmission per channel: 1.1e-06
superconducting gap if not suppressed: 0.182 meV
1/2-ng where U+ = 5 kT: 0.0323
1/2-ng where formula reaches 1/2: 2.5e-17
```
